# Landau coefficients of a ferroelectric film clamped to a cubic substrate: a numerical check

```python
"""
Result under test: a ferroelectric film clamped to a cubic (001) substrate, with
polarization P along the normal, has the energy
    F = const + a3s*P^2 + a33s*P^4 + a111*P^6
    a3s  = a1  - 2*Q12*u/(s11+s12)
    a33s = a11 + Q12^2/(s11+s12)
a1, a11, a111 : stress-free Landau coefficients (no factors 1/2 or 1/4)
Q11, Q12, Q44 : electrostriction (strain = Q*P*P);  s11, s12, s44 : compliances
u : in-plane misfit strain relative to the stress-free cubic cell
SI units inside; Voigt order xx, yy, zz, yz, xz, xy with engineering shear.
All material numbers are rough, rounded typical values for BaTiO3.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.optimize import brentq, minimize, minimize_scalar

# ---------- symbolic route: Gibbs energy and Legendre transform ----------
P, x1, x2, um, A, B, C6, q, c11, c12 = sp.symbols("P x1 x2 u A B C q c11 c12")
gibbs = (A*P**2 + B*P**4 + C6*P**6 - c11*(x1**2 + x2**2)/2 - c12*x1*x2
         - q*(x1 + x2)*P**2)
stress_sol = sp.solve([-sp.diff(gibbs, x1) - um, -sp.diff(gibbs, x2) - um],
                      [x1, x2], dict=True)[0]
clamped = sp.expand(sp.simplify((gibbs + um*(x1 + x2)).subs(stress_sol)))
naive = sp.expand(sp.simplify(gibbs.subs(stress_sol)))
assert sp.simplify(clamped.coeff(P, 0) - um**2/(c11 + c12)) == 0
assert sp.simplify(clamped.coeff(P, 2) - (A - 2*q*um/(c11 + c12))) == 0
assert sp.simplify(clamped.coeff(P, 4) - (B + q**2/(c11 + c12))) == 0
assert sp.simplify(clamped.coeff(P, 6) - C6) == 0
# Without the Legendre term the quadratic shift is lost, the quartic one is not.
assert sp.simplify(naive.coeff(P, 2) - A) == 0
assert sp.simplify(naive.coeff(P, 4) - (B + q**2/(c11 + c12))) == 0

# ---------- rough BaTiO3 parameters ----------
a0, T0 = 3.3e5, 383.0
a11_slope, a11_zero = 3.6e6, 448.0
a12, a111, a112, a123 = 4.9e8, 6.6e9, 2.9e9, 3.7e10
Q11, Q12, Q44 = 0.11, -0.043, 0.059
s11, s12, s44 = 8.3e-12, -2.7e-12, 9.2e-12
T_use, misfit, thickness = 300.0, -0.01, 20e-9
s_sum = s11 + s12


def a1(T):
    return a0*(T - T0)


def a11(T):
    return a11_slope*(T - a11_zero)


def bulk_energy(p, T):
    x, y, z = np.asarray(p, dtype=float)**2
    return (a1(T)*(x + y + z) + a11(T)*(x*x + y*y + z*z)
            + a12*(x*y + y*z + z*x) + a111*(x**3 + y**3 + z**3)
            + a112*(x*x*(y + z) + y*y*(x + z) + z*z*(x + y)) + a123*x*y*z)


compliance = np.diag([s11]*3 + [s44]*3)
for i in range(3):
    for j in range(3):
        if i != j:
            compliance[i, j] = s12
stiffness = np.linalg.inv(compliance)
fixed, free = [0, 1, 5], [2, 3, 4]
K_ff = stiffness[np.ix_(free, free)]
K_fc = stiffness[np.ix_(free, fixed)]


def elastic_state(p, u):
    """Minimise elastic energy over free strains; return energy, stress, strain."""
    px, py, pz = p
    spont = np.array([Q11*px**2 + Q12*(py**2 + pz**2),
                      Q11*py**2 + Q12*(px**2 + pz**2),
                      Q11*pz**2 + Q12*(px**2 + py**2),
                      Q44*py*pz, Q44*px*pz, Q44*px*py])
    w = np.array([u, u, 0.0, 0.0, 0.0, 0.0]) - spont
    w[free] = -np.linalg.solve(K_ff, K_fc @ w[fixed])
    stress = stiffness @ w
    return 0.5*w @ stress, stress, w + spont


def film_energy(p, u, T):
    return bulk_energy(p, T) + elastic_state(p, u)[0]


def film_coefficients(u, T):
    return a1(T) - 2*Q12*u/s_sum, a11(T) + Q12**2/s_sum


def polarization(a, b):
    return np.sqrt((-b + np.sqrt(b*b - 3*a*a111))/(3*a111))


def ground_state(energy):
    starts = [(0.02, 0.03, 0.3), (0.3, 0.02, 0.03), (0.2, 0.21, 0.02),
              (0.2, 0.02, 0.21), (0.15, 0.16, 0.17), (0.08, 0.1, 0.25)]
    runs = [minimize(lambda p: energy(p)/1e6, s, method="Nelder-Mead",
                     options={"xatol": 1e-7, "fatol": 1e-12, "maxiter": 2000,
                              "maxfev": 4000}) for s in starts]
    return np.abs(min(runs, key=lambda r: r.fun).x)


# ---------- coefficients from the six-component elastic minimisation ----------
for u in (-0.02, -0.01, 0.0, 0.015):
    for T in (300.0, 450.0):
        pts = np.array([0.0, 0.15, 0.28, 0.4])
        vals = [film_energy((0, 0, v), u, T) for v in pts]
        fit = np.linalg.solve(np.vander(pts**2, 4, increasing=True), vals)
        ref = [u*u/s_sum, *film_coefficients(u, T), a111]
        assert np.allclose(fit, ref, rtol=1e-7, atol=10.0)
        extra = film_energy((0, 0, 0.22), u, T)
        assert abs(np.polyval(fit[::-1], 0.22**2) - extra) < 1e-6*(abs(extra) + 1e6)

# Field from the stress-controlled energy equals the slope at fixed strain.
p_t, h = 0.3, 1e-4
sig = elastic_state((0, 0, p_t), misfit)[1]
field_stress = (2*a1(T_use)*p_t + 4*a11(T_use)*p_t**3 + 6*a111*p_t**5
                - 2*Q12*(sig[0] + sig[1])*p_t)
field_strain = (film_energy((0, 0, p_t + h), misfit, T_use)
                - film_energy((0, 0, p_t - h), misfit, T_use))/(2*h)
assert abs(field_stress - field_strain) < 1e-4*abs(field_stress) + 1e3

# ---------- film at the temperature of use ----------
a3s, a33s = film_coefficients(misfit, T_use)
P_film = polarization(a3s, a33s)
P_free = polarization(a1(T_use), a11(T_use))
P_clamp_only = polarization(a1(T_use), a33s)
P_shift_only = polarization(a3s, a11(T_use))
film_vec = ground_state(lambda p: film_energy(p, misfit, T_use))
assert np.allclose(film_vec, [0, 0, P_film], atol=1e-4)
free_vec = np.sort(ground_state(lambda p: bulk_energy(p, T_use)))
assert np.allclose(free_vec, [0, 0, P_free], atol=1e-4)
tensile_vec = ground_state(lambda p: film_energy(p, -misfit, T_use))
assert tensile_vec[2] < 1e-3 and np.hypot(*tensile_vec[:2]) > 0.1
_, stress, strain = elastic_state((0, 0, P_film), misfit)
sigma = (misfit - Q12*P_film**2)/s_sum
assert abs(stress[0] - sigma) < 1e-6*abs(sigma) and abs(stress[2]) < 10.0
assert abs(strain[2] - (2*s12*sigma + Q11*P_film**2)) < 1e-10

# ---------- transition temperature ----------
T_film = T0 + 2*Q12*misfit/(a0*s_sum)


def curvature(axis, T, step=1e-3):
    p = np.zeros(3)
    p[axis] = step
    return (film_energy(p, misfit, T) - film_energy((0, 0, 0), misfit, T))/step**2


assert abs(brentq(lambda T: curvature(2, T), 300, 1500) - T_film) < 0.02
assert curvature(0, T_film) > 0
above = ground_state(lambda p: film_energy(p, misfit, T_film + 5))
below = ground_state(lambda p: film_energy(p, misfit, T_film - 5))
assert np.max(above) < 1e-3 and below[2] > 0.01 and np.max(below[:2]) < 1e-3
a33_at_T = film_coefficients(misfit, T_film)[1]
assert a33_at_T > 0

# ---------- order of the transition, P held along the normal, u = 0 ----------
grid = np.linspace(0, 0.3, 4001)
elastic_grid = np.array([elastic_state((0, 0, v), 0.0)[0] for v in grid])
temps = np.arange(380.0, 392.0, 0.01)
P_scan = {"free": [], "clamped": []}
for T in temps:
    g = a1(T)*grid**2 + a11(T)*grid**4 + a111*grid**6
    P_scan["free"].append(grid[np.argmin(g)])
    P_scan["clamped"].append(grid[np.argmin(g + elastic_grid)])
steps = {k: np.abs(np.diff(v)) for k, v in P_scan.items()}
jump_free, jump_clamped = steps["free"].max(), steps["clamped"].max()
T_free = temps[np.argmax(steps["free"])]
T_coexist = brentq(lambda T: a11(T)**2 - 4*a1(T)*a111, T0, 400)
assert jump_free > 0.1 and jump_clamped < 0.01
assert abs(T_free - T_coexist) < 0.03
a33_zero = film_coefficients(0.0, T0)[1]
assert a11(T0) < 0 < a33_zero

# ---------- neglected effect: incomplete screening by the electrodes ----------
screen = 0.01e-9
# Unknown fields: film, electrode gaps. Displacement continuity and zero voltage.
E_film, _ = np.linalg.solve([[epsilon_0, -epsilon_0], [thickness, 2*screen]],
                            [-P_film, 0.0])
a_dep = -E_film/(2*P_film)
assert abs(a_dep/(screen/(epsilon_0*thickness)) - 1) < 2e-3
dep_vec = ground_state(lambda p: film_energy(p, misfit, T_use) + a_dep*p[2]**2)

# ---------- neglected effect: misfit dislocations at equilibrium ----------
burgers, poisson = 0.4e-9, -s12/s11
log_term = np.log(thickness/burgers) + 1
u_relaxed = -burgers*log_term/(8*np.pi*(1 + poisson)*thickness)


def relaxation_energy(relief):  # per area, in units of shear modulus times nm
    film_part = 2*(1 + poisson)/(1 - poisson)*(abs(misfit) - relief)**2*thickness
    line_part = 2*relief*burgers*log_term/(4*np.pi*(1 - poisson))
    return (film_part + line_part)*1e9


best = minimize_scalar(relaxation_energy, bounds=(0, abs(misfit)),
                       method="bounded", options={"xatol": 1e-10})
assert abs((abs(misfit) - best.x) + u_relaxed) < 1e-6
relaxed_vec = ground_state(lambda p: film_energy(p, u_relaxed, T_use))

# ---------- neglected effects: expansion, elastic error, a11, breakdown ----------
expansion_gap = 2e-6


def T_with_expansion(gap):
    return brentq(lambda T: film_coefficients(misfit + gap*(T - T_use), T)[0],
                  300, 2000)


T_gap_plus, T_gap_minus = T_with_expansion(expansion_gap), T_with_expansion(-expansion_gap)
T_soft = T0 + 2*Q12*misfit/(a0*1.1*s_sum)
assert a33s < 0
dT_frozen = a33s**2/(4*a111*a0)
frozen_a = a0*dT_frozen
dense = np.linspace(0.02, 0.3, 20001)
frozen_min = np.min(frozen_a*dense**2 + a33s*dense**4 + a111*dense**6)
assert abs(frozen_min) < 1.0
branch = np.linspace(0, P_film, 20001)
E_switch = -np.min(2*a3s*branch + 4*a33s*branch**3 + 6*a111*branch**5)
E_break = 2e8

# ---------- output ----------
uc = 100.0   # C/m2 to uC/cm2
mv = 1e-8    # V/m to MV/cm


def vec(v):
    return "(%.2f, %.2f, %.2f)" % tuple(uc*np.asarray(v))


print("Inputs (rough BaTiO3 values)")
print(f"a0 = {a0:.2e} J m/(C^2 K), T0 = {T0:.0f} K")
print(f"a11 = {a11_slope:.2e}*(T - {a11_zero:.0f} K) J m^5/C^4")
print(f"a12 = {a12:.2e} J m^5/C^4")
print(f"a111, a112, a123 = {a111:.2e}, {a112:.2e}, {a123:.2e} J m^9/C^6")
print(f"Q11, Q12, Q44 = {Q11}, {Q12}, {Q44} m^4/C^2")
print(f"s11, s12, s44 = {s11:.2e}, {s12:.2e}, {s44:.2e} 1/Pa")
print(f"T = {T_use:.0f} K, u = {100*misfit:.2f} %, thickness = {thickness*1e9:.0f} nm")
print("Film coefficients at T")
print(f"s11+s12 = {s_sum:.2e} 1/Pa")
print(f"a1 = {a1(T_use):.4e} J m/C^2")
print(f"shift of a1 = {a3s - a1(T_use):.4e} J m/C^2")
print(f"a3* = {a3s:.4e} J m/C^2")
print(f"a11 = {a11(T_use):.4e} J m^5/C^4")
print(f"shift of a11 = {a33s - a11(T_use):.4e} J m^5/C^4")
print(f"a33* = {a33s:.4e} J m^5/C^4")
print("Results at T")
print(f"P film = {uc*P_film:.2f} uC/cm2")
print(f"P free crystal = {uc*P_free:.2f} uC/cm2")
print(f"P with quartic shift only = {uc*P_clamp_only:.2f} uC/cm2")
print(f"P with quadratic shift only = {uc*P_shift_only:.2f} uC/cm2")
print(f"film minimum (Px,Py,Pz) = {vec(film_vec)} uC/cm2")
print(f"same at u = {-100*misfit:+.2f} %: {vec(tensile_vec)} uC/cm2")
print(f"in-plane stress = {stress[0]/1e9:.3f} GPa")
print(f"normal strain = {100*strain[2]:.3f} %")
print("Transition")
print(f"T* film = {T_film:.1f} K, shift from T0 = {T_film - T0:.1f} K")
print(f"a33* at T* = {a33_at_T:.3e} J m^5/C^4")
print(f"at T0: a11 = {a11(T0):.3e}, a33* = {a33_zero:.3e} J m^5/C^4")
print(f"free crystal transition = {T_coexist:.2f} K")
print(f"largest P step per 0.01 K, free = {uc*jump_free:.2f} uC/cm2")
print(f"largest P step per 0.01 K, clamped u=0 = {uc*jump_clamped:.2f} uC/cm2")
print("Neglected effects")
print(f"screening length (rough) = {screen*1e9:.3f} nm per electrode")
print(f"depolarizing field at P film = {abs(E_film)*mv:.3f} MV/cm")
print(f"depolarizing term added to a3* = {a_dep:.3e} J m/C^2")
print(f"minimum with depolarization = {vec(dep_vec)} uC/cm2")
print(f"drop of T* by depolarization = {a_dep/a0:.0f} K")
print(f"Burgers vector (rough) = {burgers*1e9:.1f} nm, Poisson ratio = {poisson:.3f}")
print(f"equilibrium residual strain = {100*u_relaxed:.3f} %")
print(f"minimum at residual strain = {vec(relaxed_vec)} uC/cm2")
print(f"T* at residual strain = {T0 + 2*Q12*u_relaxed/(a0*s_sum):.0f} K")
print(f"expansion mismatch (rough) = {expansion_gap:.1e} 1/K")
print(f"T* if substrate expands more = {T_gap_plus:.0f} K")
print(f"T* if substrate expands less = {T_gap_minus:.0f} K")
print(f"T* change for s11+s12 up 10 % = {T_soft - T_film:.0f} K")
print(f"T* change with a11 frozen at 300 K value = {dT_frozen:.1f} K")
print(f"uniform switching field = {E_switch*mv:.3f} MV/cm")
print(f"breakdown field (rough) = {E_break*mv:.1f} MV/cm")
print(f"switching/breakdown ratio = {E_switch/E_break:.2f}")
print("OK")
```

Printed output:

```
Inputs (rough BaTiO3 values)
a0 = 3.30e+05 J m/(C^2 K), T0 = 383 K
a11 = 3.60e+06*(T - 448 K) J m^5/C^4
a12 = 4.90e+08 J m^5/C^4
a111, a112, a123 = 6.60e+09, 2.90e+09, 3.70e+10 J m^9/C^6
Q11, Q12, Q44 = 0.11, -0.043, 0.059 m^4/C^2
s11, s12, s44 = 8.30e-12, -2.70e-12, 9.20e-12 1/Pa
T = 300 K, u = -1.00 %, thickness = 20 nm
Film coefficients at T
s11+s12 = 5.60e-12 1/Pa
a1 = -2.7390e+07 J m/C^2
shift of a1 = -1.5357e+08 J m/C^2
a3* = -1.8096e+08 J m/C^2
a11 = -5.3280e+08 J m^5/C^4
shift of a11 = 3.3018e+08 J m^5/C^4
a33* = -2.0262e+08 J m^5/C^4
Results at T
P film = 32.62 uC/cm2
P free crystal = 26.98 uC/cm2
P with quartic shift only = 22.09 uC/cm2
P with quadratic shift only = 35.53 uC/cm2
film minimum (Px,Py,Pz) = (0.00, 0.00, 32.62) uC/cm2
same at u = +1.00 %: (25.48, 25.48, 0.00) uC/cm2
in-plane stress = -0.969 GPa
normal strain = 1.693 %
Transition
T* film = 848.4 K, shift from T0 = 465.4 K
a33* at T* = 1.772e+09 J m^5/C^4
at T0: a11 = -2.340e+08, a33* = 9.618e+07 J m^5/C^4
free crystal transition = 388.30 K
largest P step per 0.01 K, free = 12.76 uC/cm2
largest P step per 0.01 K, clamped u=0 = 0.41 uC/cm2
Neglected effects
screening length (rough) = 0.010 nm per electrode
depolarizing field at P film = 0.368 MV/cm
depolarizing term added to a3* = 5.641e+07 J m/C^2
minimum with depolarization = (0.00, 0.00, 30.03) uC/cm2
drop of T* by depolarization = 171 K
Burgers vector (rough) = 0.4 nm, Poisson ratio = 0.325
equilibrium residual strain = -0.295 %
minimum at residual strain = (0.00, 0.00, 26.77) uC/cm2
T* at residual strain = 520 K
expansion mismatch (rough) = 2.0e-06 1/K
T* if substrate expands more = 802 K
T* if substrate expands less = 905 K
T* change for s11+s12 up 10 % = -42 K
T* change with a11 frozen at 300 K value = 4.7 K
uniform switching field = 0.679 MV/cm
breakdown field (rough) = 2.0 MV/cm
switching/breakdown ratio = 0.34
OK
```
